# Twice-angle error of a magnetic angle sensor from free-layer anisotropy: test program

```python
"""Angle error of a magnetic angle sensor caused by free-layer anisotropy.

Result under test: for a rotating field B much larger than the uniaxial
anisotropy field Bk, the magnetization angle phi differs from the field angle
theta by  -(Bk/(2B)) sin 2(theta - easy),  easy = easy-axis angle.
All fields are mu0*H. eps = Bk/(2B). Angles are in radians unless labelled.
The equilibrium is found by direct minimization of the energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

pi = np.pi
RIGID = 1e12  # pinning field so large that the reference does not move


def wrap(angle):
    return (angle + pi) % (2 * pi) - pi


def free_layer(theta, b, bk, easy, coupling=0.0, ref_dir=0.0):
    """Global energy minimum, by a grid search refined in repeated zooms."""
    ref = np.broadcast_to(ref_dir, theta.shape)[:, None]
    field_dir = theta[:, None]
    centre = theta.copy()
    offsets = np.linspace(-pi, pi, 721)
    for _ in range(7):
        phi = centre[:, None] + offsets
        energy = (-b * np.cos(phi - field_dir)
                  + 0.5 * bk * np.sin(phi - easy) ** 2
                  - coupling * np.cos(phi - ref)) / b
        centre = phi[np.arange(theta.size), np.argmin(energy, axis=1)]
        step = offsets[1] - offsets[0]
        offsets = np.linspace(-2 * step, 2 * step, 41)
    return centre


def sensor_error(theta, b, bk, easy_cos, easy_sin, coupling, pin, r, full):
    """Arctangent readout; elements have resistance 1 - r*cos(relative angle)."""
    channels = []
    for axis, easy in ((0.0, easy_cos), (pi / 2, easy_sin)):
        cosines = []
        for ref in (axis, axis + pi):
            ref_dir = np.arctan2(pin * np.sin(ref) + b * np.sin(theta),
                                 pin * np.cos(ref) + b * np.cos(theta))
            phi = free_layer(theta, b, bk, easy, coupling, ref_dir)
            cosines.append(np.cos(phi - ref_dir))
        r1, r2 = 1 - r * cosines[0], 1 - r * cosines[1]
        channels.append((r2 - r1) / (r1 + r2) if full else cosines[0])
    return wrap(np.arctan2(channels[1], channels[0]) - theta)


def harmonic(signal, n):
    return 2 * abs(np.fft.rfft(signal)[n]) / signal.size


def count_minima(b, bk):
    phi = np.arange(2000) * 2 * pi / 2000
    counts = []
    for angle in np.arange(0, 360, 5) * pi / 180:
        e = -b * np.cos(phi - angle) + 0.5 * bk * np.sin(phi) ** 2
        counts.append(np.sum((e < np.roll(e, 1)) & (e <= np.roll(e, -1))))
    return min(counts), max(counts)


theta = np.arange(720) * 2 * pi / 720

# Meaning of Bk: linear hard-axis magnetization curve that saturates at Bk
hard = free_layer(np.array([pi / 2]), 0.5, 1.0, 0.0)
assert abs(np.sin(hard[0]) - 0.5) < 1e-6

# One minimum at every field angle above Bk, a second one at some angles below
assert count_minima(1.02, 1.0) == (1, 1)
assert count_minima(0.90, 1.0)[1] == 2

# Leading law with its bound, exact peak, and exact inverse relation
easy_test = 0.3
for eps in (0.0125, 0.1, 0.25, 0.49):
    phi = free_layer(theta, 1.0, 2 * eps, easy_test)
    err = wrap(phi - theta)
    leading = -eps * np.sin(2 * (theta - easy_test))
    assert np.max(abs(err - leading)) < 2.2 * eps ** 2
    assert abs(np.max(abs(err)) - np.arcsin(eps)) < 1e-4
    restored = phi + np.arcsin(eps * np.sin(2 * (phi - easy_test)))
    assert np.max(abs(wrap(restored - theta))) < 2e-7

# Higher terms: signed second and fourth harmonics
eps = 0.05
err = wrap(free_layer(theta, 1.0, 2 * eps, 0.0) - theta)
sine2 = 2 * np.mean(err * np.sin(2 * theta))
sine4 = 2 * np.mean(err * np.sin(4 * theta))
assert abs((sine2 + eps) / (0.375 * eps ** 3) - 1) < 0.05
assert abs(sine4 / eps ** 2 - 1) < 0.05

# Bridges with crossed easy axes: offset plus fourth harmonic, no second
eps, easy = 0.01, np.radians(20)
crossed = sensor_error(theta, 1.0, 2 * eps, easy, easy + pi / 2,
                       0.0, RIGID, 0.05, True)
law = 0.5 * eps * (np.sin(4 * theta - 2 * easy) - np.sin(2 * easy))
assert np.max(abs(crossed - law)) < 3 * eps ** 2
assert harmonic(crossed, 2) < 3 * eps ** 2

# Moving reference and coupling: first-order laws, without anisotropy
t, r_test = 2e-3, 0.3
single = sensor_error(theta, 1.0, 0.0, 0, 0, 1e-3, 1e3, r_test, False)
assert np.max(abs(single - t * (np.cos(theta)**3 - np.sin(theta)**3))) < 2e-5
full = sensor_error(theta, 1.0, 0.0, 0, 0, 1e-3, 1e3, r_test, True)
assert np.max(abs(full - r_test * t / 4 * np.sin(4 * theta))) < 1e-5

# ---- Worked example: fields in mT, rough typical values ----
B, BK, COUPLING, PIN, R_MOD = 40.0, 1.0, 1.0, 800.0, 0.05
THICK, WIDTH, LENGTH = 5e-9, 10e-6, 100e-6
MU0_MS, TEMP = 1.0, 300.0
eps = BK / (2 * B)
phi = free_layer(theta, B, BK, 0.0)
err = wrap(phi - theta)
assert abs(harmonic(err, 2) / eps - 1) < 1e-3

real_single = sensor_error(theta, B, BK, 0, 0, COUPLING, PIN, R_MOD, False)
real_full = sensor_error(theta, B, BK, 0, 0, COUPLING, PIN, R_MOD, True)
assert abs(harmonic(real_full, 2) / eps - 1) < 0.05
crossed = sensor_error(theta, B, BK, 0, pi / 2, 0.0, RIGID, R_MOD, True)

# Shape anisotropy of a long strip with elliptic section
kappa = THICK / WIDTH


def demag_integrand(v):
    return kappa * v / ((1 + v * v) ** 1.5 * np.sqrt(v * v + kappa ** 2))


demag = (quad(demag_integrand, 0, 0.01, limit=200)[0]
         + quad(demag_integrand, 0.01, np.inf, limit=200)[0])
assert abs(demag / (THICK / (THICK + WIDTH)) - 1) < 1e-3
shape_field = 1e3 * MU0_MS * demag

# Thermal spread of one strip: Boltzmann average against the field stiffness
moment = MU0_MS / const.mu_0 * THICK * WIDTH * LENGTH
rms_formula = np.sqrt(const.k * TEMP / (moment * B * 1e-3))
dev = np.linspace(-10, 10, 4001) * rms_formula
energy = moment * 1e-3 * (2 * B * np.sin(dev / 2) ** 2
                          + 0.5 * BK * np.sin(dev) ** 2)
weight = np.exp(-energy / (const.k * TEMP))
rms = np.sqrt(np.sum(weight * dev ** 2) / np.sum(weight))
assert abs(rms / rms_formula - 1) < 0.03

# Hot magnet: field 10 % lower, correction still set for the original field
B_HOT = 0.9 * B
phi_hot = free_layer(theta, B_HOT, BK, 0.0)
hot_amp = harmonic(wrap(phi_hot - theta), 2)
residual = np.max(abs(wrap(phi_hot + np.arcsin(eps * np.sin(2 * phi_hot))
                           - theta)))
assert abs(residual - (BK / (2 * B_HOT) - eps)) < 1e-5

deg = np.degrees
print(f"applied field: {B:.1f} mT")
print(f"total anisotropy field: {BK:.1f} mT")
print("easy-axis angle: 0 deg")
print(f"predicted amplitude Hk/(2H): {eps:.5f} rad")
print(f"predicted amplitude Hk/(2H): {deg(eps):.4f} deg")
print(f"minimized energy, 2nd harmonic: {deg(harmonic(err, 2)):.4f} deg")
print(f"minimized energy, 4th harmonic: {deg(harmonic(err, 4)):.4f} deg")
print(f"minimized energy, peak error: {deg(np.max(abs(err))):.4f} deg")
print(f"exact peak arcsin(Hk/(2H)): {deg(np.arcsin(eps)):.4f} deg")
for angle in (0, 30, 45, 90, 135):
    i = 2 * angle
    lead = -eps * np.sin(2 * theta[i])
    print(f"field at {angle} deg: error {deg(err[i]) + 0.0:.4f} deg,"
          f" leading law {deg(lead) + 0.0:.4f} deg")
print(f"crossed easy axes, 2nd harmonic: {deg(harmonic(crossed, 2)):.4f} deg")
print(f"crossed easy axes, 4th harmonic: {deg(harmonic(crossed, 4)):.4f} deg")
print(f"reference pinning field: {PIN:.0f} mT")
print(f"interlayer coupling field: {COUPLING:.1f} mT")
print(f"fractional resistance modulation r: {R_MOD:.2f}")
print(f"p + q: {B / PIN + COUPLING / B:.4f}")
print(f"single elements, peak error: {deg(np.max(abs(real_single))):.3f} deg")
print(f"full bridges, peak error: {deg(np.max(abs(real_full))):.3f} deg")
print(f"full bridges, 2nd harmonic: {deg(harmonic(real_full, 2)):.4f} deg")
print(f"full bridges, 4th harmonic: {deg(harmonic(real_full, 4)):.4f} deg")
print(f"strip thickness: {THICK * 1e9:.0f} nm")
print(f"strip width: {WIDTH * 1e6:.0f} um")
print(f"strip length: {LENGTH * 1e6:.0f} um")
print(f"saturation magnetization mu0*Ms: {MU0_MS:.1f} T")
print(f"shape part of anisotropy field: {shape_field:.3f} mT")
print(f"temperature for thermal spread: {TEMP:.0f} K")
print(f"thermal rms angle of one strip: {deg(rms):.4f} deg")
print(f"field with hot magnet: {B_HOT:.1f} mT")
print(f"hot magnet, 2nd harmonic: {deg(hot_amp):.4f} deg")
print(f"hot magnet, residual after old correction: {deg(residual):.4f} deg")
print("every check passed")
```

Output:

```
applied field: 40.0 mT
total anisotropy field: 1.0 mT
easy-axis angle: 0 deg
predicted amplitude Hk/(2H): 0.01250 rad
predicted amplitude Hk/(2H): 0.7162 deg
minimized energy, 2nd harmonic: 0.7162 deg
minimized energy, 4th harmonic: 0.0090 deg
minimized energy, peak error: 0.7162 deg
exact peak arcsin(Hk/(2H)): 0.7162 deg
field at 0 deg: error -0.0000 deg, leading law 0.0000 deg
field at 30 deg: error -0.6125 deg, leading law -0.6202 deg
field at 45 deg: error -0.7160 deg, leading law -0.7162 deg
field at 90 deg: error -0.0000 deg, leading law -0.0000 deg
field at 135 deg: error 0.7160 deg, leading law 0.7162 deg
crossed easy axes, 2nd harmonic: 0.0000 deg
crossed easy axes, 4th harmonic: 0.3648 deg
reference pinning field: 800 mT
interlayer coupling field: 1.0 mT
fractional resistance modulation r: 0.05
p + q: 0.0750
single elements, peak error: 4.433 deg
full bridges, peak error: 0.722 deg
full bridges, 2nd harmonic: 0.7162 deg
full bridges, 4th harmonic: 0.0401 deg
strip thickness: 5 nm
strip width: 10 um
strip length: 100 um
saturation magnetization mu0*Ms: 1.0 T
shape part of anisotropy field: 0.500 mT
temperature for thermal spread: 300 K
thermal rms angle of one strip: 0.0091 deg
field with hot magnet: 36.0 mT
hot magnet, 2nd harmonic: 0.7957 deg
hot magnet, residual after old correction: 0.0796 deg
every check passed
```
